**Capture zones seen by random landing sites**

For zones that tile a surface, the zone containing a uniform landing site has mean area $(1+v)\langle A\rangle$, where $\langle A\rangle=1/N$ is the ordinary mean, $N$ the island density and $v$ the normalised area variance. The program asserts this relation for simulated Poisson islands and for islands with a minimum spacing, comparing polygon areas with landing sites assigned by nearest-island search. It also asserts that an independent integral over pairs of points reproduces $v=0.280$ for Poisson islands; the output gives 0.2802. The simulated landing mean is 1.2801 ordinary means. With a minimum spacing of half the length $1/\sqrt N$, the factor falls to about 1.11 (1.108 in the single pattern simulated). Random walks to Poisson islands of equal finite radius, at coverage 0.02, give $1.197\pm0.004$ for the zone of the capturing island, and about 0.61 of the atoms are captured by an island other than the nearest. The walk routine is tested against the analytic mean capture time of a circular zone, with a ratio of 1.010 for a square periodic cell.

## Program and output

```python
# Result under test: for capture zones that tile a surface, the zone containing
# a uniformly chosen landing site has mean area (1 + v) times the ordinary mean,
# v being the normalised variance of zone area; planar Poisson-Voronoi zones
# have v = 0.280, so the factor is 1.280.
# Symbols: N island density, A zone area, a = A/<A>, theta island coverage,
# R island radius, D diffusion coefficient, tau mean capture time.
# Simulations use the length 1/sqrt(N) as unit, so the mean zone area is 1.
import numpy as np
from scipy.spatial import Voronoi, cKDTree

rng = np.random.default_rng(20417)


def zone_areas(points, box):
    """Voronoi areas on a periodic square, from triangles island-edge."""
    count = len(points)
    margin = min(8.0, box)
    copies = [points]
    for i in (-1, 0, 1):
        for j in (-1, 0, 1):
            if i or j:
                q = points + box * np.array([i, j])
                keep = np.all((q > -margin) & (q < box + margin), axis=1)
                copies.append(q[keep])
    everything = np.vstack(copies)
    diagram = Voronoi(everything)
    pairs = np.asarray(diagram.ridge_points)
    ends = np.asarray(diagram.ridge_vertices)
    areas = np.zeros(count)
    for column in (0, 1):
        owner = pairs[:, column]
        use = owner < count
        assert np.all(ends[use] >= 0)
        centre = everything[owner[use]]
        p = diagram.vertices[ends[use, 0]] - centre
        q = diagram.vertices[ends[use, 1]] - centre
        triangle = 0.5 * np.abs(p[:, 0] * q[:, 1] - p[:, 1] * q[:, 0])
        areas += np.bincount(owner[use], weights=triangle, minlength=count)
    return areas


def union_area(r1, r2, phi):
    """Union of two discs whose circles meet at a point, angle phi there."""
    b1 = np.arctan2(r2 * np.sin(phi), r1 - r2 * np.cos(phi))
    b2 = np.arctan2(r1 * np.sin(phi), r2 - r1 * np.cos(phi))
    lens = (r1**2 * (b1 - np.sin(b1) * np.cos(b1))
            + r2**2 * (b2 - np.sin(b2) * np.cos(b2)))
    return np.pi * (r1**2 + r2**2) - lens


def same_zone_integral(order):
    """Mean area of the zone holding the origin, in units of 1/N."""
    x, w = np.polynomial.legendre.leggauss(order)
    alpha = (x + 1) * np.pi / 8          # half range, doubled by symmetry
    phi = (x + 1) * np.pi / 2
    al, ph = np.meshgrid(alpha, phi, indexing="ij")
    u = union_area(np.cos(al), np.sin(al), ph)
    f = np.sin(al) * np.cos(al) / u**2
    weights = np.outer(w * np.pi / 8, w * np.pi / 2)
    return 2 * np.pi * 2 * np.sum(weights * f)


def diffuse(tree, box, radius, starts):
    """Walk on circles to the first island; returns island index and D*time."""
    position = starts.copy()
    captured = np.full(len(starts), -1)
    d_time = np.zeros(len(starts))
    active = np.arange(len(starts))
    while len(active):
        distance, island = tree.query(position[active])
        gap = distance - radius
        done = gap < 0.002 * radius
        captured[active[done]] = island[done]
        active, gap = active[~done], gap[~done]
        angle = rng.uniform(0, 2 * np.pi, len(active))
        step = gap[:, None] * np.column_stack((np.cos(angle), np.sin(angle)))
        position[active] = (position[active] + step) % box
        d_time[active] += gap**2 / 4     # mean exit time of a disc, times D
    return captured, d_time


# Union area against a count of grid points, with an obtuse triangle angle
r1, r2, phi = 1.0, 0.4, 0.5
axis = (np.arange(1600) + 0.5) / 1600 * 4 - 2
gx, gy = np.meshgrid(axis, axis)
first = (gx - r1)**2 + gy**2 < r1**2
second = (gx - r2 * np.cos(phi))**2 + (gy - r2 * np.sin(phi))**2 < r2**2
counted = np.mean(first | second) * 16
assert abs(counted - union_area(r1, r2, phi)) < 0.003

# Variance of Poisson-Voronoi zones from the same-zone probability
integral = same_zone_integral(300)
integral_coarse = same_zone_integral(150)
assert abs(integral - integral_coarse) < 1e-4
v_given = 0.280
assert abs(integral - 1 - v_given) < 5e-4

# Poisson islands: areas from geometry, landings from nearest-island search
count = 80000
box = np.sqrt(count)
islands = rng.uniform(0, box, (count, 2))
areas = zone_areas(islands, box)
assert abs(areas.sum() / box**2 - 1) < 1e-8
v_sim = areas.var()
tree = cKDTree(islands, boxsize=box)
sites = rng.uniform(0, box, (400000, 2))
nearest = tree.query(sites)[1]
hit_mean = areas[nearest].mean()
assert abs(v_sim - v_given) < 0.010      # sampling error about 0.002
assert abs(hit_mean - (1 + v_sim)) < 0.005   # sampling error about 0.001
assert abs(hit_mean - (1 + v_given)) < 0.012
large_zones = np.mean(areas > 1)
large_landings = np.mean(areas[nearest] > 1)
area_share = areas[areas > 1].sum() / areas.sum()
assert abs(large_landings - area_share) < 0.004

# Example: illustrative values for monolayer MoS2 islands
density_cm2 = 2.5e9
theta = 0.02
lattice_nm = 0.32
exclusion_nm = 100.0
mean_nm2 = 1e14 / density_cm2
unit_nm = np.sqrt(mean_nm2)
hit_nm2 = (1 + v_given) * mean_nm2
mo_site_nm2 = np.sqrt(3) / 2 * lattice_nm**2
radius = np.sqrt(theta / np.pi)

# Neglected effect: islands keep a minimum spacing
count_ex = 6000
box_ex = np.sqrt(count_ex)
spacing = exclusion_nm / unit_nm
spaced = np.empty((count_ex, 2))
placed = 0
while placed < count_ex:
    trial = rng.uniform(0, box_ex, 2)
    delta = np.abs(spaced[:placed] - trial)
    delta = np.minimum(delta, box_ex - delta)
    if placed == 0 or np.min(np.sum(delta**2, axis=1)) >= spacing**2:
        spaced[placed] = trial
        placed += 1
areas_ex = zone_areas(spaced, box_ex)
v_ex = areas_ex.var()
tree_ex = cKDTree(spaced, boxsize=box_ex)
sites_ex = rng.uniform(0, box_ex, (200000, 2))
hit_ex = areas_ex[tree_ex.query(sites_ex)[1]].mean()
assert abs(areas_ex.sum() / box_ex**2 - 1) < 1e-8
assert abs(hit_ex - (1 + v_ex)) < 0.005
assert v_ex < v_sim - 0.03

# Walk routine against the analytic mean capture time of a circular zone;
# the square periodic cell differs from a circle by about one per cent
single = cKDTree(np.array([[0.5, 0.5]]), boxsize=1.0)
d_time_cell = diffuse(single, 1.0, radius, rng.uniform(0, 1, (20000, 2)))[1]
circle = (-np.log(theta) - 1.5 + 2 * theta - theta**2 / 2) / (4 * np.pi)
assert abs(d_time_cell.mean() / circle - 1) < 0.05

# Neglected effect: atoms diffuse and may miss the nearest island
walkers = 20000
captured, d_time = diffuse(tree, box, radius, sites[:walkers])
elsewhere = np.mean(captured != nearest[:walkers])
diff_mean = areas[captured].mean()
diff_error = areas[captured].std() / np.sqrt(walkers)
assert 1 + 3 * diff_error < diff_mean < hit_mean - 3 * diff_error
length_nm = np.sqrt(d_time.mean()) * unit_nm

# Neglected effect: finite islands of a Poisson pattern can overlap
neighbour = tree.query(islands, k=2)[0][:, 1]
overlap = np.mean(neighbour < 2 * radius)
overlap_formula = 1 - np.exp(-4 * theta)
assert abs(overlap - overlap_formula) < 0.006

print(f"Given normalised area variance: {v_given:.3f}")
print(f"Factor 1 + variance: {1 + v_given:.3f}")
print(f"Same-zone integral, N times mean area hit: {integral:.4f}")
print(f"Variance from that integral: {integral - 1:.4f}")
print(f"Simulated Poisson islands: {count}")
print(f"Simulated landing sites: {len(sites)}")
print(f"Simulated zone variance: {v_sim:.4f}")
print(f"Simulated mean area hit / ordinary mean: {hit_mean:.4f}")
print(f"Fraction of zones larger than the mean: {large_zones:.3f}")
print(f"Fraction of landings in those zones: {large_landings:.3f}")
print(f"Example island density: {density_cm2:.2e} cm^-2")
print(f"Example coverage: {theta:.3f}")
print(f"Example MoS2 lattice constant (rough): {lattice_nm:.2f} nm")
print(f"Length 1/sqrt(N): {unit_nm:.1f} nm")
print(f"Ordinary mean zone area: {mean_nm2:.0f} nm^2")
print(f"Mean area of zone hit: {hit_nm2:.0f} nm^2")
print(f"Mean area of zone hit: {hit_nm2 * 1e-6:.4f} um^2")
print(f"Area per Mo site: {mo_site_nm2:.4f} nm^2")
print(f"Mo atoms deposited, mean zone: {theta*mean_nm2/mo_site_nm2:.0f}")
print(f"Mo atoms deposited, zone hit: {theta*hit_nm2/mo_site_nm2:.0f}")
print(f"Island radius (equal discs): {radius * unit_nm:.1f} nm")
print(f"Minimum spacing in correlated pattern: {exclusion_nm:.0f} nm")
print(f"Islands in correlated pattern: {count_ex}")
print(f"Variance with minimum spacing: {v_ex:.3f}")
print(f"Mean area hit / mean, minimum spacing: {hit_ex:.3f}")
print(f"Diffusing atoms simulated: {walkers}")
print(f"Fraction captured by a non-nearest island: {elsewhere:.3f}")
print(f"Capturing island's zone area / mean: {diff_mean:.3f}")
print(f"Standard error of that ratio: {diff_error:.3f}")
print(f"Length sqrt(D tau) to capture: {length_nm:.0f} nm")
print(f"Capture time test, walk / circular zone: "
      f"{d_time_cell.mean() / circle:.3f}")
print(f"Fraction of islands with overlap, simulated: {overlap:.3f}")
print(f"Fraction of islands with overlap, formula: {overlap_formula:.3f}")
print("all assertions hold")
```

Output:

```
Given normalised area variance: 0.280
Factor 1 + variance: 1.280
Same-zone integral, N times mean area hit: 1.2802
Variance from that integral: 0.2802
Simulated Poisson islands: 80000
Simulated landing sites: 400000
Simulated zone variance: 0.2785
Simulated mean area hit / ordinary mean: 1.2801
Fraction of zones larger than the mean: 0.432
Fraction of landings in those zones: 0.639
Example island density: 2.50e+09 cm^-2
Example coverage: 0.020
Example MoS2 lattice constant (rough): 0.32 nm
Length 1/sqrt(N): 200.0 nm
Ordinary mean zone area: 40000 nm^2
Mean area of zone hit: 51200 nm^2
Mean area of zone hit: 0.0512 um^2
Area per Mo site: 0.0887 nm^2
Mo atoms deposited, mean zone: 9021
Mo atoms deposited, zone hit: 11547
Island radius (equal discs): 16.0 nm
Minimum spacing in correlated pattern: 100 nm
Islands in correlated pattern: 6000
Variance with minimum spacing: 0.109
Mean area hit / mean, minimum spacing: 1.108
Diffusing atoms simulated: 20000
Fraction captured by a non-nearest island: 0.606
Capturing island's zone area / mean: 1.197
Standard error of that ratio: 0.004
Length sqrt(D tau) to capture: 121 nm
Capture time test, walk / circular zone: 1.010
Fraction of islands with overlap, simulated: 0.077
Fraction of islands with overlap, formula: 0.077
all assertions hold
```
